# Why a Heated SiC Grating Emits Narrow Infrared Lobes: a numerical check

```python
# Result under test: a heated SiC grating emits p-polarized lobes near
#   sin(theta) = wavelength/period - Re n,   n = sqrt(eps/(eps+1)),
# because every random current launches a surface phonon polariton that
# the grating radiates coherently.  Time factor exp(-i omega t).
# Wave numbers are in units of k0 = 2 pi/wavelength, lengths in 1/k0
# inside the solver.  Surface: z = a cos(g x), vacuum above, SiC below.
# g = wavelength/period; eps = permittivity; Gamma = imaginary mode index.
import numpy as np
from scipy import constants as const
from scipy.special import jv
from scipy.optimize import minimize_scalar, brentq

EPS_INF, TO, LO, DAMP = 6.7, 793.0, 969.0, 4.8   # rough typical SiC, cm^-1
PERIOD = 6.4          # um
WN = 880.0            # cm^-1
TEMP = 600.0          # K
ORDERS = 8            # diffraction orders kept on each side


def permittivity(wn, d_to=0.0, d_lo=0.0, damp=DAMP):
    to, lo = TO + d_to, LO + d_lo
    return EPS_INF * (1 + (lo**2 - to**2) / (to**2 - wn**2 - 1j*damp*wn))


def k0_um(wn):
    return 2*np.pi*wn*1e-4


def grating_g(wn, period=PERIOD):
    return 1e4/(wn*period)


def vertical(w):
    # outgoing or decaying root; branch cut on the negative imaginary axis
    return np.sqrt(-1j*np.asarray(w, dtype=complex))*np.exp(0.25j*np.pi)


def scatter(kx, eps, a, g, orders=ORDERS, pol="p", below=None):
    # Rayleigh expansion; returns upward vacuum and downward SiC amplitudes.
    # below: amplitudes of upward waves in SiC; None: plane wave from above.
    n = np.arange(-orders, orders + 1)
    k = kx + n*g
    kz, q = vertical(1 - k**2), vertical(eps - k**2)
    diff = np.abs(n[:, None] - n[None, :])
    phase = 1j**diff
    kk = k[:, None]*k[None, :]
    weight = 1/eps if pol == "p" else 1.0

    def surface_fourier(p):
        return phase*jv(diff, p[None, :]*a)

    up, down = surface_fourier(kz), surface_fourier(-q)
    matrix = np.block([[up, -down],
                       [up*(1 - kk)/kz, weight*down*(eps - kk)/q]])
    if below is None:
        inc = surface_fourier(-kz)[:, orders]
        rhs = np.concatenate([-inc, inc*(1 - kk[:, orders])/kz[orders]])
    else:
        f = surface_fourier(q)
        rhs = np.concatenate([f @ below, weight*(f*(eps - kk)/q) @ below])
    sol = np.linalg.solve(matrix, rhs)
    size = 2*orders + 1
    return sol[:size], sol[size:], k, kz, q


def emissivity(deg, eps, a, g, orders=ORDERS, pol="p"):
    r, t, k, kz, q = scatter(np.sin(np.radians(deg)), eps, a, g, orders, pol)
    return 1 - np.sum(np.abs(r)**2*kz.real)/kz[orders].real


def flat_index(eps):
    return np.sqrt(eps/(eps + 1))


def mode_pole(eps, a, g, orders=ORDERS):
    # complex kx at which the polariton order diverges (secant search)
    def inverse(kx):
        return 1/scatter(kx, eps, a, g, orders)[0][orders - 1]
    x0 = g - flat_index(eps) + 0.001
    x1 = x0 + 0.002
    f0, f1 = inverse(x0), inverse(x1)
    for _ in range(60):
        x2 = x1 - f1*(x1 - x0)/(f1 - f0)
        if abs(x2 - x1) < 1e-10:
            return x2
        x0, f0, x1, f1 = x1, f1, x2, inverse(x2)
    raise AssertionError("mode search did not converge")


def lobe(eps, a, g, orders=ORDERS):
    pole = mode_pole(eps, a, g, orders)
    centre = np.degrees(np.arcsin(pole.real))
    best = minimize_scalar(lambda d: -emissivity(d, eps, a, g, orders),
                           bounds=(centre - 2.5, centre + 2.5),
                           method="bounded", options={"xatol": 1e-5})
    return best.x, -best.fun, pole


def full_width(angle, peak, eps, a, g):
    def excess(d):
        return emissivity(d, eps, a, g) - peak/2
    return (brentq(excess, angle, angle + 4.5)
            - brentq(excess, angle - 4.5, angle))


def matched_angle(wn, eps=None, period=PERIOD, ky=0.0):
    n = flat_index(permittivity(wn) if eps is None else eps).real
    return np.degrees(np.arcsin(grating_g(wn, period) - np.sqrt(n**2-ky**2)))


eps, g, k0 = permittivity(WN), grating_g(WN), k0_um(WN)
n_flat = flat_index(eps)
wavelength = 1e4/WN

# Flat-surface mode satisfies the boundary conditions
assert abs(vertical(1 - n_flat**2) + vertical(eps - n_flat**2)/eps) < 1e-10

# Corrugation amplitude giving the strongest lobe
amps = np.arange(6, 35)*0.01
peaks = [lobe(eps, k0*h, g)[1] for h in amps]
amp = amps[int(np.argmax(peaks))]
a = k0*amp
assert 2*np.pi*amp/PERIOD < 0.448
angle, peak, pole = lobe(eps, a, g)
assert peak > 0.97
s = np.sin(np.radians(angle))

# Solver: Fresnel limit and power balance without loss
r_flat = scatter(s, eps, 0.0, g)[0][ORDERS]
kz_s, q_s = vertical(1 - s*s), vertical(eps - s*s)
assert abs(r_flat - (eps*kz_s - q_s)/(eps*kz_s + q_s)) < 1e-10
assert abs(emissivity(35.0, eps.real, a, g)) < 1e-5

# Convergence with the number of diffraction orders
angle_more, peak_more, _ = lobe(eps, a, g, ORDERS + 3)
assert abs(angle_more - angle) < 0.01 and abs(peak_more - peak) < 1e-3

# Sum over all independent currents equals one minus reflection
r, t, k, kz, q = scatter(s, eps, a, g)
xs = np.arange(64)*2*np.pi/g/64
node, wt = np.polynomial.legendre.leggauss(80)
depth, wt = 3*(node + 1), 3*wt
z = a*np.cos(g*xs)[:, None] - depth[None, :]
wave = np.exp(1j*k[:, None, None]*xs[None, :, None]
              - 1j*q[:, None, None]*z[None, :, :])
ex = np.tensordot(-q*t/eps, wave, axes=(0, 0))
ez = np.tensordot(-k*t/eps, wave, axes=(0, 0))
volume_sum = eps.imag/kz[ORDERS].real*np.mean(
    (np.abs(ex)**2 + np.abs(ez)**2) @ wt)
assert abs(volume_sum - emissivity(angle, eps, a, g)) < 1e-4

# Buried x-directed line currents, solved directly as sources
bury = 0.8            # um below the mean surface
x_src = np.arange(4)*2*np.pi/g/4


def source_far_field(kx, amplitude):
    n = np.arange(-ORDERS, ORDERS + 1)
    kn = kx + n*g
    qn = vertical(eps - kn**2)
    u = -0.5*np.exp(-1j*kn[:, None]*x_src + 1j*qn[:, None]*k0*bury)
    return scatter(kx, eps, amplitude, g, below=u)[0][ORDERS]


incident_ex = np.array([np.sum(-q*t/eps*np.exp(1j*k*x + 1j*q*k0*bury))
                        for x in x_src])
recip = np.max(np.abs(source_far_field(-s, a)*2*kz[ORDERS]/incident_ex - 1))
assert recip < 1e-5

scan = np.arange(20, 50.01, 0.1)
sin_scan, cos_scan = np.sin(np.radians(scan)), np.cos(np.radians(scan))
far = np.array([source_far_field(v, a) for v in sin_scan])
far_flat = np.array([source_far_field(v, 0.0) for v in sin_scan])
pattern = np.abs(far)**2*cos_scan[:, None]**2
pattern_flat = np.abs(far_flat)**2*cos_scan[:, None]**2
single_peaks = scan[np.argmax(pattern, axis=0)]
contrast = np.min(pattern.max(axis=0)/np.median(pattern, axis=0))
contrast_flat = np.max(pattern_flat.max(axis=0)
                       / np.median(pattern_flat, axis=0))
width = full_width(angle, peak, eps, a, g)
assert np.max(np.abs(single_peaks - angle)) < 0.6*width
assert contrast > 5 and contrast_flat < 2

# Random independent currents spread over many periods
rng = np.random.default_rng(7)
periods, draws = 60, 3000
shift = np.exp(-1j*sin_scan[:, None]*np.arange(periods)*2*np.pi/g)
response = (far[:, :, None]*shift[:, None, :]).reshape(len(scan), -1)
random = (rng.normal(size=(response.shape[1], draws))
          + 1j*rng.normal(size=(response.shape[1], draws)))/np.sqrt(2)
ensemble = np.mean(np.abs(response @ random)**2, axis=1)
separate = periods*np.sum(np.abs(far)**2, axis=1)
random_dev = np.max(np.abs(ensemble/separate - 1))
assert random_dev < 0.12


# Near-field correlation along x above a flat surface, counting only fields
# uniform along y; between two points, waves in all surface directions
# contribute and the correlation falls much faster
def correlation(eps_c, height, rho):
    dk = 1e-4
    kc = (np.arange(80000) + 0.5)*dk
    kzc, qc = vertical(1 - kc**2), vertical(eps_c - kc**2)
    rc = (eps_c*kzc - qc)/(eps_c*kzc + qc)
    spectrum = np.where(kc < 1, (1 - np.abs(rc)**2)/np.abs(kzc),
                        2*rc.imag*np.exp(-2*np.abs(kzc)*height)/np.abs(kzc))
    return np.array([np.sum(spectrum*np.exp(1j*kc*x))*dk for x in rho])


height = 1.0          # um
corr = correlation(eps, k0*height, [100.0, 101.0, 300.0])
decay = -np.log(abs(corr[2]/corr[0]))/200
wave_index = np.angle(corr[1]/corr[0])
assert abs(decay/n_flat.imag - 1) < 0.03
assert abs(wave_index - n_flat.real) < 0.01
rho = np.concatenate([[0.0], np.linspace(100, 107, 60)])
degree = []
for wn in (WN, 1100.0):
    c = correlation(permittivity(wn), k0_um(wn)*height, rho).real
    degree.append(np.max(np.abs(c[1:]))/c[0])
assert degree[0] > 0.3 and degree[1] < 0.05

# Phase matching is the shallow limit, with an error quadratic in amplitude
target = g - n_flat
errors = [abs(mode_pole(eps, k0*h, g) - target) for h in (0.03, 0.06)]
assert 3.5 < errors[1]/errors[0] < 4.5
shallow_pole = mode_pole(eps, k0*0.03, g)
shallow_shift = np.degrees(np.arcsin(shallow_pole.real)) - matched_angle(WN)
assert abs(shallow_shift) < 0.2

# Lobe width and height from the losses of the mode
gamma = -pole.imag
gamma_rad = -mode_pole(eps.real, a, g).imag
gamma_ohm = gamma - gamma_rad
peak_model = 4*gamma_ohm*gamma_rad/gamma**2
width_model = np.degrees(2*gamma/np.cos(np.radians(angle)))
assert abs(width/width_model - 1) < 0.15
assert abs(peak - peak_model) < 0.08
_, peak_half, pole_half = lobe(eps, a/2, g)
rad_half = -mode_pole(eps.real, a/2, g).imag
half_model = 4*rad_half*(-pole_half.imag - rad_half)/pole_half.imag**2
assert abs(peak_half - half_model) < 0.08

# No lobe in s polarization
s_max = max(emissivity(d, eps, a, g, pol="s") for d in np.arange(0, 50, 0.5))
assert s_max < 0.1

# Steering with frequency
table = []
for wn in (860.0, 880.0, 900.0):
    found = lobe(permittivity(wn), k0_um(wn)*amp, grating_g(wn))
    table.append((wn, matched_angle(wn), found[0], found[1]))
    assert abs(found[0] - matched_angle(wn)) < 4.0
assert table[0][2] > table[1][2] > table[2][2]

# Thermal radiance in the lobe, one polarization
lam = wavelength*1e-6
planck = (2*const.h*const.c**2/lam**5
          / np.expm1(const.h*const.c/(lam*const.k*TEMP)))*1e-6
radiance = 0.5*planck*peak

# Sizes of neglected effects, from assumed rough inputs
soft, growth = -8.0, 2.0
eps_hot = permittivity(WN, soft, soft, DAMP*growth)
hot_angle, hot_peak, _ = lobe(eps_hot, a, g)
hot_width = full_width(hot_angle, hot_peak, eps_hot, a, g)
d_to_axis, d_lo_axis = -9.0, -5.0
eps_axis = permittivity(WN, d_to_axis, d_lo_axis)
n_axis = np.sqrt(eps_axis*(eps - 1)/(eps*eps_axis - 1))
q_axis = vertical(eps*(1 - n_axis**2/eps_axis))
assert abs(vertical(1 - n_axis**2) + q_axis/eps) < 1e-10
base = matched_angle(WN)
axis_shift = np.degrees(np.arcsin(g - n_axis.real)) - base
strain = 4e-6*(TEMP - 300)
expand_shift = matched_angle(WN, period=PERIOD*(1 + strain)) - base
band = 2.0
band_spread = abs(matched_angle(WN + band/2) - matched_angle(WN - band/2))
length = 5.0          # mm
diffraction = np.degrees(wavelength/(length*1e3*np.cos(np.radians(angle))))
tilt = 2.0            # degrees out of the plane normal to the grooves
tilt_shift = matched_angle(WN, ky=np.sin(np.radians(tilt))) - base

print(f"SiC eps_inf {EPS_INF}, TO {TO:.0f}, LO {LO:.0f}, damping {DAMP} cm^-1")
print(f"frequency {WN:.0f} cm^-1, wavelength {wavelength:.3f} um")
print(f"period {PERIOD} um, wavelength/period {g:.4f}")
print(f"permittivity {eps.real:.3f} + {eps.imag:.3f} i")
print(f"flat polariton index {n_flat.real:.4f} + {n_flat.imag:.5f} i")
print(f"flat intensity decay length {1/(2*k0*n_flat.imag):.1f} um")
print(f"correlation: index {wave_index:.4f}, decay index {decay:.5f}")
print(f"correlation height {height} um, distance from {100/k0:.0f} um")
print(f"correlation of y-uniform fields at {WN:.0f} cm^-1: {degree[0]:.3f}")
print(f"correlation of y-uniform fields at 1100 cm^-1: {degree[1]:.4f}")
print(f"chosen corrugation amplitude {amp:.2f} um")
print(f"Rayleigh parameter 2 pi a/period {2*np.pi*amp/PERIOD:.3f}")
print(f"phase-matched sin(theta) {g-n_flat.real:.4f}")
print(f"phase-matched angle {base:.2f} deg")
print(f"full-solution lobe angle {angle:.2f} deg")
print(f"peak emissivity, p polarization {peak:.4f}")
print(f"volume sum over currents {volume_sum:.4f}")
print(f"flat-surface p emissivity at lobe {1-abs(r_flat)**2:.4f}")
print(f"largest s emissivity, 0 to 50 deg {s_max:.4f}")
print(f"Gamma total {gamma:.5f}, radiative {gamma_rad:.5f}")
print(f"Gamma ohmic by difference {gamma_ohm:.5f}")
print(f"peak emissivity from Gammas {peak_model:.4f}")
print(f"half amplitude: peak {peak_half:.3f}, from Gammas {half_model:.3f}")
print(f"lobe full width {width:.2f} deg, from Gamma {width_model:.2f} deg")
print(f"decay length on grating {1/(2*k0*gamma):.1f} um")
print(f"decay length in periods {1/(2*k0*gamma*PERIOD):.1f}")
print("single-current peaks (deg):", np.round(single_peaks, 1))
print(f"source depth {bury} um, reciprocity error {recip:.1e}")
print(f"peak/median: grating minimum about {contrast:.1f}")
print(f"peak/median: flat at most {contrast_flat:.2f}")
print(f"random ensemble: {draws} draws, {periods} periods")
print(f"ensemble largest relative deviation {random_dev:.3f}")
print(f"pole error at 0.03, 0.06 um: {errors[0]:.2e}, {errors[1]:.2e}")
print(f"angle shift at 0.03 um amplitude {shallow_shift:.3f} deg")
for wn, predicted, found, height_peak in table:
    print(f"{wn:.0f} cm^-1: matched {predicted:.2f} deg, "
          f"full {found:.2f} deg, peak {height_peak:.3f}")
print(f"orders {ORDERS} to {ORDERS+3}: angle {angle_more-angle:.1e} deg")
print(f"orders {ORDERS} to {ORDERS+3}: peak {peak_more-peak:.1e}")
print(f"p radiance at {TEMP:.0f} K: {radiance:.2f} W/(m^2 sr um)")
print(f"hot crystal: phonons {soft:.0f} cm^-1, damping x {growth:.0f}")
print(f"hot lobe {hot_angle:.2f} deg, width {hot_width:.2f} deg")
print(f"hot peak emissivity {hot_peak:.3f}")
print(f"axis phonon offsets TO {d_to_axis:.0f}, LO {d_lo_axis:.0f} cm^-1")
print(f"anisotropy angle shift {axis_shift:.3f} deg")
print(f"thermal strain {strain:.1e}, angle shift {expand_shift:.3f} deg")
print(f"bandwidth {band:.0f} cm^-1, matched angle moves {band_spread:.2f} deg")
print(f"grating {length:.0f} mm, diffraction width {diffraction:.3f} deg")
print(f"tilt {tilt:.0f} deg, shift of arcsin(kx) {tilt_shift:.3f} deg")
print("all good")
```

Output:

```
SiC eps_inf 6.7, TO 793, LO 969, damping 4.8 cm^-1
frequency 880 cm^-1, wavelength 11.364 um
period 6.4 um, wavelength/period 1.7756
permittivity -7.563 + 0.414 i
flat polariton index 1.0732 + 0.00446 i
flat intensity decay length 202.8 um
correlation: index 1.0731, decay index 0.00446
correlation height 1.0 um, distance from 181 um
correlation of y-uniform fields at 880 cm^-1: 0.630
correlation of y-uniform fields at 1100 cm^-1: 0.0162
chosen corrugation amplitude 0.18 um
Rayleigh parameter 2 pi a/period 0.177
phase-matched sin(theta) 0.7024
phase-matched angle 44.62 deg
full-solution lobe angle 44.60 deg
peak emissivity, p polarization 1.0000
volume sum over currents 1.0000
flat-surface p emissivity at lobe 0.0467
largest s emissivity, 0 to 50 deg 0.0347
Gamma total 0.00893, radiative 0.00448
Gamma ohmic by difference 0.00445
peak emissivity from Gammas 1.0000
half amplitude: peak 0.658, from Gammas 0.642
lobe full width 1.51 deg, from Gamma 1.44 deg
decay length on grating 101.2 um
decay length in periods 15.8
single-current peaks (deg): [44.8 44.6 44.4 44.6]
source depth 0.8 um, reciprocity error 1.0e-08
peak/median: grating minimum about 10.0
peak/median: flat at most 1.06
random ensemble: 3000 draws, 60 periods
ensemble largest relative deviation 0.065
pole error at 0.03, 0.06 um: 1.24e-04, 4.96e-04
angle shift at 0.03 um amplitude 0.000 deg
860 cm^-1: matched 50.60 deg, full 50.60 deg, peak 0.979
880 cm^-1: matched 44.62 deg, full 44.60 deg, peak 1.000
900 cm^-1: matched 37.71 deg, full 37.66 deg, peak 0.966
orders 8 to 11: angle 2.8e-14 deg
orders 8 to 11: peak 2.0e-15
p radiance at 600 K: 43.35 W/(m^2 sr um)
hot crystal: phonons -8 cm^-1, damping x 2
hot lobe 43.31 deg, width 2.89 deg
hot peak emissivity 0.865
axis phonon offsets TO -9, LO -5 cm^-1
anisotropy angle shift -0.126 deg
thermal strain 1.2e-03, angle shift -0.171 deg
bandwidth 2 cm^-1, matched angle moves 0.62 deg
grating 5 mm, diffraction width 0.183 deg
tilt 2 deg, shift of arcsin(kx) 0.046 deg
all good
```
